# Remanent polarization in elementary charges, compared with an inversion density

## Problem

A ferroelectric film has a remanent polarization \(P_r = 20\ \mu\mathrm{C/cm^2}\), directed along the film normal. Express it as a number of elementary charges per area and compare that number with an inversion density \(N_{inv} = 10^{13}\ \mathrm{cm^{-2}}\). What does the comparison say about the number of electrons in the channel when the film is used in a transistor gate?

For the last question take this stack, from gate to channel: a metal gate; 10 nm of ferroelectric with background relative permittivity \(\varepsilon_f = 30\) and coercive field \(E_c = 1\) MV/cm; 1 nm of silicon dioxide with \(\varepsilon_i = 3.9\) and breakdown field 10 MV/cm; p-type silicon with \(N_A = 10^{18}\ \mathrm{cm^{-3}}\) acceptors at 300 K. The material values are rough.

## A tempting solution

Divide the polarization by the elementary charge:

\[
N_P=\frac{P_r}{e}=\frac{20\times10^{-6}\ \mathrm{C/cm^2}}{1.602\times10^{-19}\ \mathrm{C}}=1.25\times10^{14}\ \mathrm{cm^{-2}} .
\]

The ratio to the inversion density is

\[
\frac{N_P}{N_{inv}}=\frac{1.25\times10^{14}}{10^{13}}\approx 12.5 .
\]

When the polarization points to the channel, the film shows it a positive face. Each positive charge on that face attracts one electron. The channel therefore holds \(1.25\times10^{14}\) electrons per cm², some twelve times the usual inversion density.

## Where it fails

The division and the ratio are correct. The fault is in the sentence "each positive charge on that face attracts one electron" into the channel. It replaces a bound charge on the film by an equal free charge in the silicon, and nothing in the conversion justifies that.

The field in the oxide shows the trouble. Suppose the silicon did carry the charge \(-P_r\) per area. By Gauss's law the displacement in the oxide would equal \(P_r\), and its field would be

\[
E_i=\frac{P_r}{\varepsilon_0\varepsilon_i}=\frac{0.20\ \mathrm{C/m^2}}{(8.854\times10^{-12}\ \mathrm{F/m})(3.9)}=5.8\times10^{9}\ \mathrm{V/m}=58\ \mathrm{MV/cm}.
\]

This is almost six times the breakdown field. The right solution must separate what \(N_P\) counts from what the channel contains.

## Right solution

### What the conversion counts

Polarization is dipole moment per volume, with unit C·m/m³ = C/m², the unit of a surface charge. To see that it is one, add up the potentials of the dipoles in a body of polarization \(\mathbf P\):

\[
\phi(\mathbf r)=\frac{1}{4\pi\varepsilon_0}\int \mathbf P\cdot\nabla'\frac{1}{|\mathbf r-\mathbf r'|}\,dV' .
\]

The product rule gives \(\mathbf P\cdot\nabla' g=\nabla'\cdot(\mathbf P g)-g\,\nabla'\cdot\mathbf P\), here with \(g=1/|\mathbf r-\mathbf r'|\). For uniform \(\mathbf P\) the last term vanishes, and the divergence theorem turns the first into an integral over the surface:

\[
\phi(\mathbf r)=\frac{1}{4\pi\varepsilon_0}\oint\frac{\mathbf P\cdot\mathbf n}{|\mathbf r-\mathbf r'|}\,dS' .
\]

This is the potential of a surface charge \(\sigma_b=\mathbf P\cdot\mathbf n\), where \(\mathbf n\) is the outward normal. A film polarized along its normal thus has bound charge \(+P\) per area on one face and \(-P\) on the other.

A disc of radius 30 nm and thickness 10 nm gives a numerical example. Take a point on its axis, 5 nm above the positive face and 15 nm above the negative one. A disc of charge density \(\sigma\) has, at axial distance \(d\), the potential

\[
\frac{\sigma}{4\pi\varepsilon_0}\int_0^R\frac{2\pi\rho\,d\rho}{\sqrt{\rho^2+d^2}}=\frac{\sigma}{2\varepsilon_0}\left(\sqrt{R^2+d^2}-d\right).
\]

The two faces together give, in units of \(P\cdot\mathrm{nm}/\varepsilon_0\),

\[
\tfrac12\left[(\sqrt{30^2+5^2}-5)-(\sqrt{30^2+15^2}-15)\right]=3.436 .
\]

Direct numerical integration over the dipoles also gives 3.436.

So \(N_P=P_r/e=1.25\times10^{14}\ \mathrm{cm^{-2}}\) is the bound charge on one face, counted in units of \(e\). Since 1 cm² = \(10^{14}\) nm², this is 1.25 charges per nm², or one per 0.80 nm². The inversion density is one electron per 10 nm². In the other direction, \(10^{13}\) electrons per cm² carry 1.6 μC/cm². The number \(N_P\) is an equivalent count: it does not say that whole electrons sit on the face, because the bound charge comes from small displacements of charge throughout the film. The picture of a body filled with dipoles is a continuum model. In a crystal the bulk polarization is fixed only up to multiples of \(e/A\), where \(A\) is the face area of a unit cell. For \(A\approx0.27\ \mathrm{nm^2}\), roughly that of hafnium oxide, this quantum is about 60 μC/cm², larger than \(P_r\). Here \(P_r\) means the change from a nonpolar reference structure, half the change on reversal, and the faces are assumed to be neutral in that reference.

### When free charge equals the remanent polarization

Let \(x\) run from gate to channel, and let \(P>0\) point to the channel. Write the displacement in the film as

\[
D_f=\varepsilon_0\varepsilon_fE_f+P ,
\]

where \(\varepsilon_f\) contains the linear dielectric response and \(P\) is the switchable part.

Put the film between two ideal metal plates and connect them. The voltage \(E_ft_f\) across the film is zero, so \(E_f=0\) and \(D_f=P_r\). Gauss's law then gives a free charge \(+P_r\) per area on the gate plate and \(-P_r\) on the other. Here one free charge does balance each bound charge. Reversing the polarization from \(+P_r\) to \(-P_r\) changes the charge on each plate by \(2P_r\), or \(2.5\times10^{14}\) elementary charges per cm².

The tempting solution carried this result over to a stack in which an oxide separates the film from the electrons.

### Charge balance in the gate stack

Let \(N_s\) be the density of negative charges in the silicon, both inversion electrons and ionized acceptors. Let \(N_t\) be the density of electrons trapped at the boundary between film and oxide. The layers are taken as uniform, with no other fixed charge.

First draw a Gauss box from the oxide into the neutral interior of the silicon, where the field is zero. The outward flux is \(0-D_i\) and the enclosed free charge is \(-eN_s\), so

\[
D_i=\varepsilon_0\varepsilon_iE_i=eN_s .
\]

Next draw a box around the boundary between film and oxide. It encloses the free charge \(-eN_t\), so \(D_i-D_f=-eN_t\). Inserting both displacements gives

\[
eN_s-\varepsilon_0\varepsilon_fE_f-P=-eN_t .
\]

Solving for the film term, with \(P=eN_P\) when the polarization is remanent,

\[
\varepsilon_0\varepsilon_fE_f=e\,(N_s+N_t-N_P).
\]

This equation replaces the faulty sentence. The bound charge of the switchable polarization \(P\) can be balanced by charge in the silicon or by trapped charge; the bound charge of the linear response is already contained in \(\varepsilon_f\). Whatever remains unbalanced produces a field in the film. If \(N_s+N_t<N_P\), then \(E_f<0\): the field opposes the polarization and is called a depolarizing field.

### How many electrons the oxide permits

The relation \(eN_s=\varepsilon_0\varepsilon_iE_i\) limits \(N_s\) whatever the polarization. At the breakdown field of 10 MV/cm,

\[
N_s=\frac{(8.854\times10^{-12})(3.9)(10^{9})}{1.602\times10^{-19}}\ \mathrm{m^{-2}}=2.2\times10^{13}\ \mathrm{cm^{-2}} .
\]

The polarization count is 5.8 times this limit. Part of \(N_s\) consists of acceptors, which must be estimated separately.

Strong inversion begins when the electron density at the silicon surface equals \(N_A\). The bulk electron density is \(n_i^2/N_A\), and a band bending \(\psi_s\) multiplies it by \(\exp(e\psi_s/k_BT)\). Setting the product equal to \(N_A\) gives, with \(n_i=10^{10}\ \mathrm{cm^{-3}}\),

\[
\psi_s=\frac{2k_BT}{e}\ln\frac{N_A}{n_i}=0.95\ \mathrm{V}.
\]

If all holes are removed to a depth \(w\), integrating Poisson's equation twice gives \(\psi_s=eN_Aw^2/(2\varepsilon_0\varepsilon_{Si})\). The acceptor charge per area is then

\[
N_{dep}=N_Aw=\sqrt{\frac{2\varepsilon_0\varepsilon_{Si}N_A\psi_s}{e}}=3.5\times10^{12}\ \mathrm{cm^{-2}},
\]

with \(\varepsilon_{Si}=11.7\). Keeping the holes near the depletion edge changes this value by little more than 1%. The limit on the inversion electrons alone is therefore about \((2.2-0.35)\times10^{13}\approx1.8\times10^{13}\ \mathrm{cm^{-2}}\), less than twice the reference density and far from twelve times it.

### The stack at zero voltage

The tempting solution can also be tested by asking what the stack would do without traps if \(P\) stayed at \(P_r\). Let \(V\) be the voltage across the two insulators, and define \(C_f=\varepsilon_0\varepsilon_f/t_f\) and \(C_i=\varepsilon_0\varepsilon_i/t_i\). Adding the two voltage drops,

\[
V=E_ft_f+E_it_i=\frac{eN_s+eN_t-P}{C_f}+\frac{eN_s}{C_i}.
\]

Multiply by \(C_f\) and collect the terms in \(N_s\):

\[
eN_s=\frac{P-eN_t+C_fV}{1+C_f/C_i}.
\]

The capacitance ratio is \(C_f/C_i=(30/10)/(3.9/1)=0.77\). For \(V=0\) and \(N_t=0\),

\[
N_s=\frac{1.25\times10^{14}}{1.77}\ \mathrm{cm^{-2}}=7.1\times10^{13}\ \mathrm{cm^{-2}} .
\]

A numerical solution of Gauss's law for the same layers, on cells of 0.1 nm, reproduces this value to within one part in \(10^8\).

The formula contains the metal-plate result as a limit. When \(t_i\to0\), \(C_i\) grows without bound and \(eN_s\to P\). For a thick oxide \(C_i\ll C_f\), and \(eN_s\to PC_i/C_f\), which tends to zero.

The value \(7.1\times10^{13}\ \mathrm{cm^{-2}}\) is still not a prediction. It requires 33 MV/cm in the oxide and −3.3 MV/cm in the film. The two voltage drops, +3.3 V over 1 nm and −3.3 V over 10 nm, cancel as they must. However, the first field is above breakdown, and the second opposes the polarization with more than three times the coercive field. The assumption that \(P\) stays at \(P_r\) contradicts its own consequences.

Band bending in the silicon does not rescue it. With gate and silicon connected, and no work-function difference between them, the insulators receive \(V=-\psi_s\). For the 0.95 V found above, \(N_s\) falls by 13% relative to the value at \(V=0\), which leaves 29 MV/cm in the oxide and −3.8 MV/cm in the film. That bending belongs to the onset of inversion, and at a much larger silicon charge it is greater. Yet even 2 V would lower \(N_s\) by only about 27% and leave 24 MV/cm in the oxide, while the opposing field in the film would grow further.

### What balances the rest

Now hold the inversion density at the stated \(10^{13}\ \mathrm{cm^{-2}}\). With the acceptors, \(N_s=(1.00+0.35)\times10^{13}=1.35\times10^{13}\ \mathrm{cm^{-2}}\). The oxide field is 6.3 MV/cm, below breakdown, and the drop across the oxide is 0.63 V. These values use the acceptor charge at the onset of inversion. At this electron density the band bending is larger, about 1.2 V with degenerate classical statistics and about 1.35 V with a quantized channel. That raises \(N_s\) to about \(1.38\times10^{13}\ \mathrm{cm^{-2}}\) and the oxide field to 6.4 MV/cm, and it shifts the numbers below by up to about 2%. The gate voltage is no longer zero here: with equal work functions and a film field between \(-E_c\) and zero, holding this density takes a positive gate voltage of roughly 1 to 2 V.

Without traps, the charge balance would give

\[
E_f=\frac{e(N_s-N_P)}{\varepsilon_0\varepsilon_f}=-6.7\ \mathrm{MV/cm},
\]

which again is far beyond the coercive field. There are two ways out, and they may act together.

**Trapped charge.** If \(P\) is to remain at \(P_r\) with no field in the film, the balance requires

\[
N_t=N_P-N_s=(12.48-1.35)\times10^{13}\ \mathrm{cm^{-2}}=1.11\times10^{14}\ \mathrm{cm^{-2}} .
\]

This is 89% of the polarization count. If the film tolerates an opposing field as large as \(E_c\), the need falls by \(\varepsilon_0\varepsilon_fE_c/e=1.7\times10^{13}\ \mathrm{cm^{-2}}\), to \(9.5\times10^{13}\ \mathrm{cm^{-2}}\).

**Smaller polarization.** If there are no traps and the opposing field may not exceed \(E_c\), the balance allows at most

\[
\frac{P}{e}=N_s+\frac{\varepsilon_0\varepsilon_fE_c}{e}=(1.35+1.66)\times10^{13}\ \mathrm{cm^{-2}}=3.0\times10^{13}\ \mathrm{cm^{-2}},
\]

or about 4.8 μC/cm², a quarter of \(P_r\).

Both uses of \(E_c\) are estimates for an ideal square loop, in which \(P\) holds its value up to \(E_c\) and then switches. In a real film \(P\) falls gradually as the opposing field grows, and on a saturated loop little of the switchable polarization is left at \(E_c\). Such a film cannot keep \(P_r\) at that field.

### Answer

The polarization corresponds to \(1.25\times10^{14}\) elementary charges per cm², 12.5 times the inversion density. In this stack the ratio does not measure a gain in channel electrons. It shows that the stated inversion charge can balance only 8% of the remanent bound charge. The remainder must be balanced by other charge, appear as a depolarizing field, or be removed by a reduction of the polarization.

## Beside a real device

The parameters resemble a doped hafnium oxide film on silicon, for which a remanent polarization of roughly 10 to 30 μC/cm² and a coercive field near 1 MV/cm are typical. Over that range \(N_P\) runs from about \(0.6\times10^{14}\) to \(1.9\times10^{14}\ \mathrm{cm^{-2}}\), in proportion to \(P_r\). Very thin oxides can withstand somewhat more than 10 MV/cm; at 15 MV/cm the limit on \(N_s\) would be \(3.2\times10^{13}\ \mathrm{cm^{-2}}\), about a quarter of \(N_P\) for \(P_r=20\ \mu\mathrm{C/cm^2}\) and about half of it for \(10\ \mu\mathrm{C/cm^2}\). The value \(7.1\times10^{13}\ \mathrm{cm^{-2}}\) found for the stack at zero voltage assumes a uniform, fully polarized film without traps. Real films consist of grains that need not be polarized alike, and charge trapping is important in such stacks. For the stack at \(V=0\), respecting the 10 MV/cm limit alone lowers \(N_s\) from \(7.1\times10^{13}\) to at most \(2.2\times10^{13}\ \mathrm{cm^{-2}}\), a factor of more than three. Tunnelling through the 1 nm oxide and the rate of trapping are not modelled here. They affect how the balance is reached, but not the conversion \(P_r/e\). The numerical output gives most of the calculated values to four significant digits.

## Numbers as computed

```
INPUTS (material values rough)
elementary charge: 1.602177e-19 C
remanent polarization P_r: 20 uC/cm2
inversion density: 1e+13 1/cm2
film thickness: 10 nm
film background permittivity: 30 (relative)
coercive field: 1 MV/cm
interlayer thickness: 1 nm
interlayer permittivity: 3.9 (relative)
interlayer breakdown field: 10 MV/cm
silicon permittivity: 11.7 (relative)
acceptor density: 1e+18 1/cm3
intrinsic density: 1e+10 1/cm3
temperature: 300 K
CONVERSION
N_P = P_r/e: 1.248e+14 1/cm2
N_P: 1.248 1/nm2
area per charge, polarization: 0.8011 nm2
area per charge, inversion: 10 nm2
ratio N_P / inversion density: 12.48
inversion density as charge: 1.602 uC/cm2
change on full reversal, 2 P_r/e: 2.497e+14 1/cm2
charges on a 100 nm square: 1.248e+04
dipole disc potential: 3.436396 P nm/eps0
charged faces potential: 3.436396 P nm/eps0
LIMITS OF THE COMPARISON
interlayer field, all P_r mirrored: 57.92 MV/cm
interlayer field, inversion only: 4.64 MV/cm
breakdown cap on N_s: 2.155e+13 1/cm2
N_P / breakdown cap: 5.792
SHORTED STACK, NO TRAPS, P HELD AT P_r
capacitance ratio C_f/C_i: 0.7692
N_s: 7.056e+13 1/cm2
interlayer field: 32.74 MV/cm
film field: -3.274 MV/cm
band bending: 0.9524 V
drop of N_s from band bending: 12.6 %
interlayer field with bending: 28.6 MV/cm
film field with bending: -3.812 MV/cm
CHANNEL WITH THE STATED INVERSION DENSITY
depletion charge density: 3.509e+12 1/cm2
same, holes kept: 3.462e+12 1/cm2
N_s = inversion + depletion: 1.351e+13 1/cm2
interlayer field: 6.268 MV/cm
interlayer voltage: 0.6268 V
film field without traps: -6.715 MV/cm
N_t for zero film field: 1.113e+14 1/cm2
N_t / N_P for zero film field: 0.8918
allowance eps0 eps_f E_c/e: 1.658e+13 1/cm2
N_t at opposing coercive field: 9.474e+13 1/cm2
```
